# Why metal contacts barely disturb the band edges of monolayer MoSi2N4

**Q:** I put metal on monolayer MoSi2N4 and am told that its band edges hardly notice. What exactly is supposed to be insensitive?

**A:** Three things: the one-electron gap (leaving aside the metal's image-charge screening), the orbital character of the edge states, and their sharpness in energy. The position of the edges relative to the metal's Fermi level is a separate matter, because a dipole at the interface moves both edges together.

The premise is where the edge states live. The monolayer is a stack of planes N-Si-N-Mo-N-Si-N. Its valence edge, at $\Gamma$, and its conduction edge, at $K$, are mainly Mo $d$ states with some weight on the neighbouring N planes. The outer Si-N layers have their own filled states below the gap and empty states above it. I take this localisation as given and ask what follows from it.

**Q:** How much of an edge state reaches the surface?

**A:** Take one orbital per plane, hopping between adjacent planes, and a fixed in-plane wavevector. Each edge gets its own chain, since the two edges lie at different wavevectors. Let $c_o$, $c_{Si}$ and $c_i$ be the amplitudes on outer N, Si and inner N, with levels $\varepsilon_N$, $\varepsilon_{Si}$ and Si-N hopping $t$. At energy $E$ the equations for the outer two planes are

$$(E-\varepsilon_N)c_o=t\,c_{Si},\qquad (E-\varepsilon_{Si})c_{Si}=t(c_o+c_i).$$

The first gives $c_{Si}=(E-\varepsilon_N)c_o/t$. Putting this into the second and solving for $c_i$,

$$c_i=\left[\frac{(E-\varepsilon_N)(E-\varepsilon_{Si})}{t^2}-1\right]c_o,$$

$$\frac{c_o}{c_i}=\frac{t^2}{(E-\varepsilon_N)(E-\varepsilon_{Si})-t^2}.$$

When $E$ lies between the N and Si levels, the product in the denominator is negative. The denominator then exceeds $t^2$ in magnitude, so the amplitude must fall across the outer layer.

I use round parameters, with energies measured from midgap: edges at $\mp0.9$ eV, $\varepsilon_N=-3.5$ eV, $\varepsilon_{Si}=6$ eV, $t=2.5$ eV and Mo-N hopping $t_M=1.5$ eV. For the valence edge,

$$\frac{c_o}{c_i}=\frac{6.25}{(2.6)(-6.9)-6.25}=-0.258,$$

and $c_{Si}=(2.6/2.5)c_o=-0.269\,c_i$. The inner N equation, $(E-\varepsilon_N)c_i=t_Mc_{Mo}+t\,c_{Si}$, becomes $(2.6+0.672)c_i=1.5\,c_{Mo}$, so $c_i=0.458\,c_{Mo}$. After normalising over all seven planes, Mo carries 0.68 of the weight, each inner N plane 0.14, and each outer N plane only $w=0.0095$. For the conduction edge the corresponding outer weight is 0.0031. The Mo level in each chain is set so that the isolated edge has the stated energy.

**Q:** Why should that small weight control what the metal does? A metal can be a strong perturbation.

**A:** Because in this model the metal touches one plane. Represent it by a semi-infinite chain with centre $\varepsilon_m$ and hopping $t_m$, joined to the outer N plane by a hopping $V$. Let $U$ be the short-range potential that the contact adds on that plane.

Let $g$ be the Green function on the metal's first site. Removing that site leaves the same semi-infinite chain, so $g=1/(x-t_m^2g)$ with $x=E-\varepsilon_m$. This is the quadratic $t_m^2g^2-xg+1=0$. Inside the metal band the solution for electrons leaving the layer has a negative imaginary part:

$$g=\frac{x-i\sqrt{4t_m^2-x^2}}{2t_m^2}.$$

The first metal site has amplitude $gVc_o$, which feeds back $V^2g\,c_o$ into the equation for the outer N plane. The whole contact is therefore an energy-dependent term on that plane,

$$\Sigma(E)=U+V^2g(E).$$

With $H_0$ the isolated layer, the contacted layer obeys $(E-H_0)c=\Sigma c_o|o\rangle$, where $|o\rangle$ is the touched orbital. Applying $(E-H_0)^{-1}$ and reading off the touched component gives $c_o=G_{oo}\Sigma c_o$, hence $G_{oo}\Sigma=1$. Now separate the edge state, of energy $E_n$, from all other states of the layer:

$$G_{oo}(E)=\frac{w}{E-E_n}+R(E),\qquad R(E)=\sum_{m\ne n}\frac{w_m}{E-E_m}.$$

Multiplying by $\Sigma$ and setting the result to one gives $w\Sigma/(E-E_n)=1-R\Sigma$, so

$$E-E_n=\frac{w\,\Sigma(E)}{1-R(E)\Sigma(E)}.$$

The real part is the shift. An amplitude $e^{-iEt/\hbar}$ gives a probability decaying as $e^{2\,\mathrm{Im}E\,t/\hbar}$, so the full width is $\Gamma=-2\,\mathrm{Im}E$ and the lifetime is $\hbar/\Gamma$. For $|R\Sigma|\ll1$ the shift is $w\,\mathrm{Re}\Sigma$ and the width is $-2w\,\mathrm{Im}\Sigma$. Both are proportional to $w$.

**Q:** Can you put numbers on it?

**A:** Take $\varepsilon_m=2$ eV, $t_m=2.5$ eV, $V=0.8$ eV and $U=-0.3$ eV. At the valence edge $x=-2.9$ eV, so $g=-0.232-0.326i$ per eV and

$$\Sigma=-0.3+0.64\,g=-0.448-0.209i\ \text{eV}.$$

The weak-contact law gives a shift of $0.0095\times(-0.448)$ eV, or $-4.3$ meV, and a width of 4.0 meV. With $R=0.297$ per eV, the denominator is $1-R\Sigma=1.133+0.062i$. Including it changes the shift to $-3.8$ meV and the width to 3.1 meV. The conduction edge shifts by $-1.1$ meV and acquires a width of 1.4 meV. The gap thus changes by $-1.08-(-3.84)$, about $+2.8$ meV.

As an independent test, the isolated valence edge state was released into an explicit chain of 1500 metal sites. Its decay and phase gave a shift of $-3.84$ meV and a width of 3.07 meV, the same as the resonance equation to the digits shown.

**Q:** Perhaps the outer layer simply keeps the metal farther away. How do you know that localisation is the cause?

**A:** Two comparisons separate these explanations. In both, the metal, $V$, $U$ and the isolated edge energy are held fixed; the Mo level is readjusted to keep that energy.

First, remove the Si-N layers and let the metal touch the inner N plane directly. The touched weight of the valence edge rises to 0.20 and its width to 65 meV, 21 times the protected value. The conduction width rises 30 times, to 41 meV. The gap now changes by 50 meV.

Second, keep all seven planes and the same contact, but raise the outer N level on both faces from $-3.5$ to $-1.2$ eV, close to the valence edge. The number of planes between metal and Mo is unchanged, yet $w$ rises to 0.084 and the width to 18 meV, 5.8 times the original. The outer layer protects the edge because its levels are far from the edge energy, not merely because it occupies space. The width grows less than $w$ because the denominator $1-R\Sigma$ matters more here: the weak-contact law alone would give 35 meV.

**Q:** What if the contact potential is very strong?

**A:** Let $|U|\to\infty$. Then $1$ is negligible beside $R\Sigma$, and

$$E-E_n\to-\frac{w}{R}.$$

With $R$ evaluated at the original edge, this is $-0.0095/0.297$ eV $=-32$ meV for the valence edge and $-17$ meV for the conduction edge. Physically, an infinite potential removes the touched orbital from the problem. Deleting that plane and diagonalising what remains gives $-31.6$ and $-16.9$ meV.

This limit is not an upper bound. If $R\Sigma$ approaches 1, which at the valence edge needs $\mathrm{Re}\Sigma$ near $1/0.297\approx3.4$ eV, the contact pulls an outer-layer level up to the edge. The two states mix, and the edge is no longer an inner-layer state. A chemical bond that creates such a level defeats the protection.

**Q:** Does the Si-N layer also screen electric fields from the Mo plane?

**A:** That is not part of the argument. A uniform potential step $u$ adds $u$ to every level, so both edges move by $u$ and the gap stays the same. A uniform field across the layer adds $Fz$, with $z$ measured from the Mo plane and $F$ the slope of the electron's potential energy, in eV/nm. Mirror symmetry makes the weights at $z$ and $-z$ equal, so $\langle z\rangle=0$ and the first-order shift vanishes. What remains is

$$\delta E_n\simeq\sum_{m\ne n}\frac{|\langle m|Fz|n\rangle|^2}{E_n-E_m}.$$

Take the planes at $z=0$, $\pm0.125$, $\pm0.30$ and $\pm0.35$ nm and a field of 10 MV/cm inside the layer, which is about the breakdown field of SiO2 and so at the upper end of what a device applies. Direct diagonalisation of the isolated layer gives $+2.6$ meV for the valence edge and $+0.5$ meV for the conduction edge. A contact on one face breaks the mirror symmetry and adds a small linear term: the contacted valence edge moves by $+3.3$ or $+1.5$ meV, depending on the direction of the field. The first-order cancellation would occur in any monolayer with this mirror symmetry, so it does not distinguish MoSi2N4.

**Q:** Then what about Fermi-level pinning? Metal-induced gap states should still exist.

**A:** They do, but mostly outside the Mo plane. Summing repeated visits to the contact gives $G_{jj}^{\rm contacted}=G_{jj}+G_{jo}^2\Sigma/(1-\Sigma G_{oo})$, where the $G$ on the right belong to the isolated layer and are real in its gap. Since $\mathrm{Im}[\Sigma(1-\Sigma^*G_{oo})]=\mathrm{Im}\Sigma$, the density of states on plane $j$ is

$$D_j=-\frac1\pi\mathrm{Im}\,G_{jj}^{\rm contacted}=\frac{G_{jo}^2(-\mathrm{Im}\Sigma)}{\pi|1-\Sigma G_{oo}|^2}.$$

At midgap in the $\Gamma$ chain it is 0.0035 per eV and spin on the touched N plane, but 0.00026 on Mo. Without the outer layers, the Mo value is 0.0055. The Mo share of the gap states is smallest far from the edges. It is 6 to 8% at midgap, but about 30% at 0.3 eV above the valence edge in the $\Gamma$ chain and about 40% at 0.3 eV below the conduction edge in the $K$ chain.

Charge on the touched plane can still form a dipole. Raise the metal work function by $\delta W$, and let $u$ be the resulting rise of the layer levels relative to the Fermi level. The layer loses electrons, becomes positive, and its levels are pulled back:

$$u=\delta W+C[n(u)-n(0)],\qquad C=\frac{2e^2d}{\varepsilon_0A}.$$

Here $n$ is the filling per cell and spin, $d$ the dipole length, $A$ the cell area, and 2 counts spin. For small $u$, $n(u)-n(0)=n'u$, so $u(1-Cn')=\delta W$ and

$$S=\frac{du}{dW}=\frac{1}{1-Cn'}.$$

With $d=0.2$ nm and $A=0.0728$ nm², $C=99$ eV. For a Fermi level at midgap, the calculated $n'=-0.0041$ per eV gives $S=1/(1+0.40)=0.71$. Raising the work function by 0.1 eV therefore raises the electron barrier by about 71 meV and lowers the hole barrier equally, far more than the few-meV distortions above. The bare core gives $S=0.38$. These are crude estimates: they apply the $\Gamma$ chain, which contains no conduction edge, to the whole Brillouin zone and place all transferred charge at one distance. $S$ also depends on where the Fermi level sits. With it 0.3 eV above the valence edge, the same estimate gives $S\approx0.5$ (0.1 for the bare core), and only about half of the transferred charge is then on the touched plane.

**Q:** How close is this to my device, and is there a price?

**A:** The 0.29 nm lattice constant and roughly 0.7 nm thickness are rough values for the real monolayer. The 1.8 eV gap is close to what semilocal density-functional calculations give; the quasiparticle gap of the free monolayer is larger. The levels, hoppings and contact strength are model choices, not fits. Varying the N level from $-4.5$ to $-2.5$ eV, the Si level from 5 to 7 eV and the Si-N hopping from 2 to 3 eV changes the protection factor in $w$ from about 7 to 100, so the values 21 and 30 show its scale only. The model also omits the faster vacuum decay of states at $K$. Over 0.2 nm with a 4.5 eV barrier, this would multiply the conduction width by about 0.06. Real contacts can break the assumption of a clean, unreacted surface. Within the model, raising the outer N level to $-1.2$ eV costs a factor of 5.8 in valence width, and removing the Si-N layers from both faces costs a factor of 21. Spin-orbit coupling, relaxation and defects are not included. Nor is image-charge screening by the metal, which lowers the energy cost of adding an electron or a hole. It can narrow the quasiparticle gap of a monolayer by tenths of an eV, and localisation in the inner planes does not prevent this. The few-meV gap change found here is therefore only the part due to hybridisation and the short-range contact potential, and its size holds for the contact strength chosen here; a strongly repulsive contact potential can change the gap by much more.

The price is slower exchange of electrons with the metal. The valence edge state lasts 214 fs under the protected contact, against 10 fs for the bare core. Its 3 meV width is well below the thermal energy of 26 meV at 300 K, whereas the bare-core width of 65 meV is above it. The decay of the edge state across the outer layer keeps the edge sharp, and the same decay makes that layer a tunnelling barrier for injection. The numerical output below gives the remaining values for both edges.

## Numbers as computed

```
edges: valence -0.9 eV, conduction 0.9 eV
levels: N -3.5 eV, Si 6.0 eV, raised outer N -1.2 eV
hoppings: Si-N 2.5 eV, Mo-N 1.5 eV
metal: centre 2.0 eV, hopping 2.5 eV
contact: hopping 0.8 eV, potential -0.3 eV
valence, full layer: touched-plane weight 0.00949, Mo level -2.275 eV
  shift -3.84 meV, width 3.07 meV, lifetime 214.4 fs
  weak-contact law: shift -4.26, width 3.96 meV
  chain decay: shift -3.84, width 3.07 meV
conduction, full layer: touched-plane weight 0.00313, Mo level 0.060 eV
  shift -1.08 meV, width 1.37 meV, lifetime 479.0 fs
  weak-contact law: shift -1.12, width 1.56 meV
  chain decay: shift -1.08, width 1.37 meV
valence, bare core: touched-plane weight 0.19982, Mo level -2.631 eV
  shift -82.54 meV, width 65.40 meV, lifetime 10.1 fs
  weak-contact law: shift -89.62, width 83.34 meV
  chain decay: shift -82.56, width 65.32 meV
conduction, bare core: touched-plane weight 0.09430, Mo level -0.123 eV
  shift -32.56 meV, width 41.31 meV, lifetime 15.9 fs
  weak-contact law: shift -33.60, width 47.10 meV
  chain decay: shift -32.56, width 41.31 meV
valence, raised outer N: touched-plane weight 0.08432, Mo level -2.493 eV
  shift -28.57 meV, width 17.78 meV, lifetime 37.0 fs
  weak-contact law: shift -37.81, width 35.17 meV
  chain decay: shift -28.57, width 17.77 meV
valence weights per plane: outer N 0.0095, Si 0.0103, inner N 0.1421, Mo 0.6762
  amplitude ratio outer/inner N -0.2584; Sigma -0.448-0.209i eV
  width reduction by outer layers 21.3; weight ratio 21.1
  R 0.297 /eV; strong-potential limit -32.0 meV, plane deleted -31.6 meV
  shift in a 10 MV/cm field 2.56 meV, second order 2.55 meV
conduction weights per plane: outer N 0.0031, Si 0.0097, inner N 0.0660, Mo 0.8423
  amplitude ratio outer/inner N -0.2178; Sigma -0.356-0.250i eV
  width reduction by outer layers 30.1; weight ratio 30.1
  R 0.185 /eV; strong-potential limit -16.9 meV, plane deleted -16.9 meV
  shift in a 10 MV/cm field 0.52 meV, second order 0.52 meV
valence width increase when outer N level is raised: 5.8 times
gap change on contact, full layer: 2.76 meV
gap change on contact, bare core: 49.98 meV
parameter scan: N -4.5 to -2.5 eV, Si 5 to 7 eV, Si-N hopping 2 to 3 eV
  weight ratio bare core/full layer: 6.9 to 103.3
lattice 0.29 nm, cell 0.0728 nm2, dipole length 0.2 nm, C 99.4 eV
midgap states per eV and spin, full layer: touched N 0.00350, Mo 0.00026
  filling response -0.00406 /eV, S 0.71, self-consistent S 0.71
midgap states per eV and spin, bare core: touched N 0.00966, Mo 0.00550
  filling response -0.01647 /eV, S 0.38, self-consistent S 0.38
vacuum decay at 4.5 eV: Gamma 10.9 /nm, K 18.1 /nm
  neglected extra factor on K-edge width over 0.2 nm: 0.056
thermal energy at 300 K: 25.9 meV
```
